# In-plane heat conduction of thin films with unequal surface specularities: a numerical check

```python
"""
Result under test: in-plane heat conduction of a film much thinner than the
bulk mean free path, with surface specularities p and q (constants, pq < 1):
  F = (3/4) C t [ln(1/t) + 1 - gamma - ln M],  C = (1+p)(1+q)/(1-pq)
F : film conductivity / bulk conductivity
t : film thickness / bulk mean free path
mu: cosine between the direction of flight and the film normal
M : mean number of film crossings between diffuse events, in the log average
Grey carriers, relaxation-time Boltzmann equation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import expn

NODES, WEIGHTS = np.polynomial.legendre.leggauss(12)


def enhancement(p, q):
    return (1 + p) * (1 + q) / (1 - p * q)


def mean_deviation(x, p, q):
    """Film average of the deviation / bulk value, at x = t/mu."""
    E = np.exp(-x)
    amplitudes = (2 - p - q + (p + q - 2*p*q) * E) / (1 - p*q*E**2)
    return 1 + 0.5 * amplitudes * np.expm1(-x) / x


def film_ratio(t, p, q, mu_low=None, mu_high=1.0):
    """F by composite Gauss quadrature in ln(mu); p, q may depend on mu."""
    if mu_low is None:
        mu_low = t * np.exp(-25.0)
    start, stop = np.log(mu_low), np.log(mu_high)
    panels = int(np.ceil((stop - start) / 0.5))
    edges = np.linspace(start, stop, panels + 1)
    half = 0.5 * (edges[1] - edges[0])
    centres = 0.5 * (edges[1:] + edges[:-1])
    mu = np.exp(centres[:, None] + half * NODES[None, :])
    pv = p(mu) if callable(p) else p
    qv = q(mu) if callable(q) else q
    f = 1.5 * (1 - mu**2) * mean_deviation(t / mu, pv, qv) * mu
    return half * np.sum(f * WEIGHTS[None, :])


def diffuse_ratio(t):
    """F for p = q = 0 through exponential integrals."""
    return 1 - 1.5 / t * (0.25 - expn(3, t) + expn(5, t))


def flight_counts(p, q, kmax=400):
    """Crossing numbers m and relative numbers of such flights."""
    k = np.arange(kmax)
    r = p * q
    odd = 2 * (1 - p) * (1 - q) * r**k
    even = (p * (1 - q)**2 + q * (1 - p)**2) * r**k
    return np.concatenate([2*k + 1, 2*k + 2]), np.concatenate([odd, even])


def log_crossings(p, q):
    m, n = flight_counts(p, q)
    return np.sum(m**2 * n * np.log(m)) / np.sum(m**2 * n)


def two_term_law(t, p, q):
    bracket = np.log(1 / t) + 1 - np.euler_gamma - log_crossings(p, q)
    return 0.75 * enhancement(p, q) * t * bracket


def boltzmann_ratio(t, p, q, cells=200):
    """F from the discretized Boltzmann equation with its boundary rules."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    total = 0.0
    size = cells + 1
    i = np.arange(cells)
    for mu, w in zip(0.5 * (nodes + 1), 0.5 * weights):
        slope = cells * mu / t
        matrix = np.zeros((2 * size, 2 * size))
        source = np.ones(2 * size)
        matrix[i, i] = 0.5 - slope
        matrix[i, i + 1] = 0.5 + slope
        matrix[cells + i, size + i] = 0.5 + slope
        matrix[cells + i, size + i + 1] = 0.5 - slope
        matrix[-2, 0], matrix[-2, size] = 1.0, -p
        matrix[-1, -1], matrix[-1, cells] = 1.0, -q
        source[-2:] = 0.0
        g = np.linalg.solve(matrix, source)
        both = 0.5 * (g[:size] + g[size:])
        average = (both.sum() - 0.5 * (both[0] + both[-1])) / cells
        total += w * 1.5 * (1 - mu**2) * average
    return total


pairs = [(0.6, 0.2), (0.0, 0.7), (0.9, 0.8)]

# The closed solution against the discretized Boltzmann equation.
bte_error = 0.0
for p, q in pairs:
    direct = boltzmann_ratio(0.2, p, q)
    bte_error = max(bte_error, abs(direct / film_ratio(0.2, p, q) - 1))
assert bte_error < 1e-3

# Small-x slope of the film average, from the boundary equations.
P, Q, X, A, B = sp.symbols("P Q X A B")
E_series = 1 - X + X**2 / 2 - X**3 / 6
sol = sp.solve([A - (1-P) - P*B*E_series, B - (1-Q) - Q*A*E_series],
               [A, B], dict=True)[0]
h_series = 1 - (sol[A] + sol[B]) / 2 * (1 - E_series) / X
slope_symbolic = sp.cancel(sp.together(h_series / X)).subs(X, 0)
assert sp.simplify(slope_symbolic - (1+P)*(1+Q)/(2*(1-P*Q))) == 0

# Crossing statistics from a random sequence of surface encounters.
rng = np.random.default_rng(7)
p, q = 0.6, 0.2
specularity = np.tile([p, q], 1_000_000)
diffuse_events = np.flatnonzero(rng.random(specularity.size) >= specularity)
flights = np.diff(diffuse_events)
walk_C = np.mean(flights.astype(float)**2) / np.mean(flights)
assert abs(walk_C / enhancement(p, q) - 1) < 0.01  # sampling noise
m, n = flight_counts(p, q)
for crossings in (1, 2, 3, 4):
    expected = n[m == crossings][0] / n.sum()
    assert abs(np.mean(flights == crossings) - expected) < 0.003

# Exact sum over diffuse films of m-fold thickness.
sum_error = 0.0
for p, q in pairs:
    m, n = flight_counts(p, q)
    for t in (0.01, 0.3, 3.0):
        by_sum = np.sum(0.5 * m * n * diffuse_ratio(m * t))
        sum_error = max(sum_error, abs(by_sum / film_ratio(t, p, q) - 1))
assert sum_error < 1e-7

# Logarithmic coefficient and constant term at very small thickness.
slope_error = 0.0
for p, q in pairs:
    f5, f6 = film_ratio(1e-5, p, q), film_ratio(1e-6, p, q)
    coefficient = (f6 / 1e-6 - f5 / 1e-5) / np.log(10)
    error = abs(coefficient / (0.75 * enhancement(p, q)) - 1)
    slope_error = max(slope_error, error)
    assert abs(two_term_law(1e-6, p, q) / f6 - 1) < 1e-3
assert slope_error < 2e-3

# Equal contribution of each decade of grazing directions.
p, q = 0.6, 0.2
C = enhancement(p, q)
decade = 0.75 * C * 1e-7 * np.log(10)
for low in (1e-4, 1e-3):
    part = film_ratio(1e-7, p, q, low, 10 * low)
    assert abs(part / decade - 1) < 0.01

# A perfect mirror doubles the film; the thin limit fails near pq = 1.
assert abs(film_ratio(0.05, 0.6, 1.0) / film_ratio(0.1, 0.6, 0.6) - 1) < 1e-8
mirror_log = 0.75 * enhancement(0.99, 0.99) * 0.01 * np.log(100)
mirror_full = film_ratio(0.01, 0.99, 0.99)
assert mirror_log > 1 > mirror_full

# Specularity that tends to one at grazing incidence: a cube-root law.
roughness_sum = -np.log(p * q)


def p_angle(mu):
    return np.exp(np.log(0.6) * mu**2)


def q_angle(mu):
    return np.exp(np.log(0.2) * mu**2)


def cube_root_law(t):
    return np.pi / np.sqrt(3) * (2 * t / roughness_sum)**(1 / 3)


cube_check = film_ratio(1e-9, p_angle, q_angle) / cube_root_law(1e-9)
assert abs(cube_check - 1) < 0.01

# Worked example: membrane of doped or defective silicon, rough values.
T, d, L = 10.0, 1000e-9, 100000e-9
v_long, v_trans = 8500.0, 5400.0
v = (3 / (v_long**-3 + 2 * v_trans**-3))**(1 / 3)
t = d / L
thermal_k = const.k * T / (const.hbar * v)
heat_capacity = 2 * np.pi**2 / 5 * const.k * thermal_k**3
kappa_bulk = heat_capacity * v * L / 3
F = film_ratio(t, p, q)
F_diffuse = film_ratio(t, 0.0, 0.0)
assert abs(F_diffuse / diffuse_ratio(t) - 1) < 1e-9
lnM = log_crossings(p, q)
t_ten_percent = np.exp(1 - np.euler_gamma - 10 * lnM)
thin_list = (1e-2, 1e-4, 1e-6, 1e-8)
ratios = [film_ratio(s, p, q) / film_ratio(s, 0.0, 0.0) for s in thin_list]
assert all(a < b for a, b in zip(ratios, ratios[1:])) and ratios[-1] < C


# Neglected effects for the same numbers.
def spectrum(y):
    return y**4 * np.exp(-y) / (-np.expm1(-y))**2


peak = minimize_scalar(lambda y: -spectrum(y), bounds=(2, 6),
                       method="bounded").x
wavelength = 2 * np.pi / (peak * thermal_k)
F_angle = film_ratio(t, p_angle, q_angle)
y = np.linspace(0.1, 25.0, 400)
weight = spectrum(y) / spectrum(y).sum()
t_y = t * (y / peak)**4
film_y = np.array([film_ratio(s, p, q) / s for s in t_y])
diff_y = np.array([film_ratio(s, 0.0, 0.0) / s for s in t_y])
spectral_factor = np.sum(weight * film_y) / (F / t)
spectral_gain = np.sum(weight * film_y) / np.sum(weight * diff_y)
mu_step = wavelength / (2 * d)
mu_modes = mu_step * np.arange(1, int(1 / mu_step) + 1)
F_modes = np.sum(1.5 * (1 - mu_modes**2)
                 * mean_deviation(t / mu_modes, p, q)) * mu_step
speed_factor = (v_long**-2 + 2 * v_trans**-2) / (3 * v**-2)

print(f"Boltzmann grid, largest rel. error: {bte_error:.1e}")
print(f"sum over flights, largest rel. error: {sum_error:.1e}")
print(f"log coefficient, largest rel. error: {slope_error:.1e}")
print(f"specularities p, q: {p:.1f}, {q:.1f}")
print(f"enhancement C: {C:.4f}")
print(f"C from random bounce sequence: {walk_C:.3f}")
print(f"C for equal surfaces 0.4, 0.4: {enhancement(0.4, 0.4):.4f}")
wrong = 0.5 * (enhancement(p, p) + enhancement(q, q))
print(f"average of equal-surface factors: {wrong:.4f}")
print(f"ln M: {lnM:.4f}")
print(f"M: {np.exp(lnM):.3f} crossings")
for s, ratio in zip(thin_list, ratios):
    print(f"film/diffuse film at t = {s:.0e}: {ratio:.4f}")
print(f"t where ratio is 10% below C: {t_ten_percent:.2e}")
print(f"p=q=0.99, t=0.01, leading log F: {mirror_log:.2f}")
print(f"p=q=0.99, t=0.01, full F: {mirror_full:.4f}")
print(f"temperature: {T:.0f} K")
print(f"thickness d: {d*1e9:.0f} nm")
print(f"bulk mean free path L: {L*1e9:.0f} nm")
print(f"t = d/L: {t:.3f}")
print(f"longitudinal speed: {v_long:.0f} m/s")
print(f"transverse speed: {v_trans:.0f} m/s")
print(f"Debye mean speed: {v:.0f} m/s")
print(f"heat capacity: {heat_capacity:.1f} J/(m^3 K)")
print(f"bulk conductivity: {kappa_bulk:.2f} W/(m K)")
print(f"F diffuse: {F_diffuse:.5f}")
print(f"F full: {F:.5f}")
print(f"F two-term law: {two_term_law(t, p, q):.5f}")
print(f"F leading log only: {0.75*C*t*np.log(1/t):.5f}")
print(f"diffuse film conductivity: {kappa_bulk*F_diffuse:.3f} W/(m K)")
print(f"film conductivity: {kappa_bulk*F:.3f} W/(m K)")
print(f"film/diffuse film: {F/F_diffuse:.4f}")
grazing = film_ratio(t, p, q, mu_high=0.1) / F
print(f"share of F from mu < 0.1: {grazing:.3f}")
print(f"peak of heat spectrum, hbar w/kT: {peak:.3f}")
print(f"wavelength at peak: {wavelength*1e9:.2f} nm")
print(f"F, angle-dependent specularity: {F_angle:.4f}")
print(f"F, cube-root law: {cube_root_law(t):.4f}")
print(f"angle-dependent/constant: {F_angle/F:.2f}")
print(f"cube-root check at t=1e-9, full/law: {cube_check:.4f}")
print(f"w^-4 free path, film cond./grey: {spectral_factor:.3f}")
print(f"w^-4 free path, film/diffuse film: {spectral_gain:.3f}")
print(f"mode spacing in mu: {mu_step:.5f}")
print(f"discrete modes n>=1, F/continuum F: {F_modes/F:.3f}")
print(f"separate speeds/one speed, cond.: {speed_factor:.3f}")
print("success")
```

Printed output:

```
Boltzmann grid, largest rel. error: 5.7e-07
sum over flights, largest rel. error: 6.8e-11
log coefficient, largest rel. error: 4.8e-05
specularities p, q: 0.6, 0.2
enhancement C: 2.1818
C from random bounce sequence: 2.183
C for equal surfaces 0.4, 0.4: 2.3333
average of equal-surface factors: 2.7500
ln M: 0.9240
M: 2.519 crossings
film/diffuse film at t = 1e-02: 1.7867
film/diffuse film at t = 1e-04: 1.9726
film/diffuse film at t = 1e-06: 2.0402
film/diffuse film at t = 1e-08: 2.0748
t where ratio is 10% below C: 1.48e-04
p=q=0.99, t=0.01, leading log F: 6.87
p=q=0.99, t=0.01, full F: 0.7491
temperature: 10 K
thickness d: 1000 nm
bulk mean free path L: 100000 nm
t = d/L: 0.010
longitudinal speed: 8500 m/s
transverse speed: 5400 m/s
Debye mean speed: 5938 m/s
heat capacity: 584.2 J/(m^3 K)
bulk conductivity: 115.63 W/(m K)
F diffuse: 0.03776
F full: 0.06746
F two-term law: 0.06716
F leading log only: 0.07536
diffuse film conductivity: 4.366 W/(m K)
film conductivity: 7.801 W/(m K)
film/diffuse film: 1.7867
share of F from mu < 0.1: 0.580
peak of heat spectrum, hbar w/kT: 3.830
wavelength at peak: 7.44 nm
F, angle-dependent specularity: 0.3547
F, cube-root law: 0.3832
angle-dependent/constant: 5.26
cube-root check at t=1e-9, full/law: 1.0000
w^-4 free path, film cond./grey: 0.923
w^-4 free path, film/diffuse film: 1.778
mode spacing in mu: 0.00372
discrete modes n>=1, F/continuum F: 0.960
separate speeds/one speed, cond.: 0.969
success
```
